# The middle node of two weak-inversion transistors in series

## Problem

Two identical long-channel n-MOS transistors are connected in series. The drain of the lower one is the source of the upper one, and nothing else draws current from this middle node. Both gates are at the same voltage $V_G$, and both channels lie in the same body. The lower source is at $V_S$, the middle node at $V_X$ and the upper drain at $V_D$, all measured from the body. The gate voltage is below threshold, so that both channels are in weak inversion, and $V_D$ is high enough to saturate the upper transistor.

1. How far above the lower source does the node lie at 300 K?
2. How does the answer change when the upper transistor is not fully saturated?
3. How does it change when the gate voltage approaches threshold, when the upper body is tied to the node, or when the two devices differ?

Throughout, $U_T=kT/q$ is the thermal voltage, with $q$ the elementary charge; at 300 K it is 25.85 mV. Currents are positive when they flow from drain to source inside the device.

## First estimate by scaling

In weak inversion, electrons enter the channel over a potential barrier whose height the gate sets. Their number at either end follows a Boltzmann factor, so it changes by a factor $e$ when the voltage of that end changes by $U_T$.

The current of the lower device therefore rises from zero to nearly its saturated value as $V_X-V_S$ grows through a few $U_T$. Over the same range the current of the upper device falls, because its source is being raised while its gate and body stay fixed. The mobility, the channel dimensions and the barrier height multiply both currents alike and cancel when the currents are equated. The one voltage scale left is $U_T$, so

$$V_X-V_S\sim U_T\approx 26\ \text{mV}.$$

A numerical factor can be guessed by replacing both curves with their initial tangents. Let $I_F$ be the saturated current of one device with its source at $V_S$, and let $x=(V_X-V_S)/U_T$. The lower current starts as $I_Fx$ and the upper one as $I_F(1-x)$. They are equal at $x=1/2$, which gives 13 mV. The estimate is thus between one and three tens of millivolts, whatever the gate voltage within weak inversion.

## Solution within the weak-inversion model

### Current from the inversion charge

Let $y$ run along the channel from source to drain, and let $\psi$ be the electrostatic potential measured from the neutral body. For non-degenerate electrons, define the quasi-Fermi potential $V$ by

$$n=\frac{n_i^2}{N_A}\exp\!\left(\frac{\psi-V}{U_T}\right),$$

where $n_i$ is the intrinsic density and $N_A$ the acceptor density. At the source $V=V_S$, and at the drain $V$ equals the drain voltage.

The electron current density along $y$ is the sum of drift and diffusion. With the Einstein relation, which makes the diffusion constant $\mu U_T$,

$$J_y=-q\mu n\frac{\partial\psi}{\partial y}+q\mu U_T\frac{\partial n}{\partial y}.$$

Differentiating the density gives $U_T\,\partial n/\partial y=n(\partial\psi/\partial y-\partial V/\partial y)$. The two terms in $\partial\psi/\partial y$ cancel, leaving

$$J_y=-q\mu n\frac{\partial V}{\partial y}.$$

The minus sign says that conventional current flows towards the source when $V$ rises towards the drain. No current flows in depth, so $V$ depends on $y$ alone. Integrating over the width $W$ and the depth, and counting current from drain to source as positive, we obtain

$$I=\mu W Q_i\frac{dV}{dy},$$

where $Q_i$ is the magnitude of the electron charge per unit area and $\mu$ is taken as constant. In steady state $I$ does not depend on $y$. Integration over the channel length $L$ gives

$$I=\mu\frac WL\int_{\text{source}}^{\text{drain}}Q_i(V)\,dV.\tag{1}$$

### Weak inversion

Gauss's law at the surface reads

$$V_G-V_{FB}=\psi_s+\frac{Q_d(\psi_s)+Q_i}{C_{ox}},\tag{2}$$

where $V_{FB}$ is the flat-band voltage, $\psi_s$ the surface potential, $Q_d$ the magnitude of the depletion charge and $C_{ox}$ the oxide capacitance, both per unit area. Weak inversion means that $Q_i$ is too small to matter in (2). The gate and body voltages then fix $\psi_s$, and with it the whole potential profile in depth, independently of $V$. The density at every depth is proportional to $\exp(-V/U_T)$, and so is its integral:

$$Q_i(V)=Q_0\exp(-V/U_T).\tag{3}$$

The constant $Q_0$ is the same in both transistors because they share gate and body. Inserting (3) in (1), and using $\int e^{-V/U_T}dV=-U_Te^{-V/U_T}$, we find

$$I=\mu\frac WL U_T\left[Q_i(\text{source})-Q_i(\text{drain})\right].\tag{4}$$

### Equal currents

Define

$$I_F=\mu\frac WL U_TQ_i(V_S),\qquad a=e^{-(V_X-V_S)/U_T},\qquad d=e^{-(V_D-V_S)/U_T}.$$

By (3), the charge at the node is $a$ times that at the lower source, and the charge at the upper drain is $d$ times it. Equation (4) gives

$$I_{\text{lower}}=I_F(1-a),\qquad I_{\text{upper}}=I_F(a-d).$$

Setting them equal gives $2a=1+d$. Taking the logarithm of $a=(1+d)/2$ and reversing the sign,

$$V_X-V_S=U_T\ln\frac{2}{1+e^{-(V_D-V_S)/U_T}}.\tag{5}$$

For a saturated upper device $d\ll1$, and

$$V_X-V_S=U_T\ln2=25.852\ \text{mV}\times0.6931=17.92\ \text{mV}.\tag{6}$$

This answers the first question: the node lies about 18 mV above the source at 300 K.

The pair behaves as one transistor of length $2L$. Equation (4) applied to any part of the channel makes $Q_i$ fall linearly with position, and the node is the midpoint, where half the source charge remains. Half the charge corresponds to a rise of $U_T\ln2$ in $V$. The lower transistor is not saturated: it carries $I_F/2$, half of what it would carry with a high drain voltage.

### Incomplete saturation

Since $\ln(1+d)\approx d$ for small $d$, the node falls short of (6) by about $U_Td$. With $V_D-V_S=0.10$ V, $d=e^{-100/25.85}=0.021$, and (5) gives 17.38 mV, about 0.5 mV below the saturated value.

In the opposite limit, $\delta=(V_D-V_S)/U_T\ll1$, the denominator of (5) is $2(1-\delta/2)$ to first order. Then $V_X-V_S\approx(V_D-V_S)/2$, as for two equal resistors.

## A worked case

Take a silicon pair with a 4.0 nm oxide, $N_A=5\times10^{17}$ cm$^{-3}$, $V_{FB}=-1.02$ V, $W=10$ μm, $L=1$ μm for each device and $\mu=300$ cm²/Vs. The lower source is at body potential, $V_G=0.20$ V and $V_D=1.0$ V.

The Fermi potential of the body is $\phi_F=0.458$ V, and the threshold estimate is 0.35 V, so the gate is about 0.15 V below threshold. The surface potential is 0.804 V. It lies between $\phi_F$ and $2\phi_F=0.917$ V, as weak inversion requires.

The charge at the source is $7.71\times10^{-5}$ μC/cm², or $7.71\times10^{-11}$ C/cm². Hence

$$I_F=300\times10\times0.02585\times7.71\times10^{-11}\ \text{A}=5.98\ \text{nA},$$

and the pair carries half of this, 2.99 nA.

Equation (3) can be tested by not assuming it. The one-dimensional Poisson equation, with holes, acceptors and electrons, was solved numerically for each $V$. The electron density was integrated over depth to give $Q_i$, and the node was found by equating the two integrals (1). This gives 17.94 mV, against 17.92 mV from (6), with a charge ratio of 0.5003 between node and source. With the source raised to 0.10 V above the body and the gate unchanged, the difference $V_X-V_S$ is 17.92 mV. With the source at zero and $V_D=0.10$ V it is 17.40 mV, against 17.38 mV from (5).

## When the conditions are relaxed

### Gate voltage near threshold

As the electron charge grows, it begins to affect $\psi_s$. Let $C_d=dQ_d/d\psi_s$ and $n_s=1+C_d/C_{ox}$, the slope factor, treated as constant along the channel. Differentiating (2) at fixed $V_G$ gives

$$0=n_s\,d\psi_s+\frac{dQ_i}{C_{ox}},\qquad\text{so}\qquad d\psi_s=-\frac{dQ_i}{n_sC_{ox}}.$$

The charge varies mainly as $\exp[(\psi_s-V)/U_T]$, so $U_T\,dQ_i/Q_i=d\psi_s-dV$. Solving for $dV$ and writing $u=Q_i/(2n_sC_{ox}U_T)$,

$$\frac{dV}{U_T}=-\left(\frac1u+2\right)du.$$

Integration from source to node gives

$$\frac{V_X-V_S}{U_T}=\ln\frac{u_S}{u_X}+2(u_S-u_X).\tag{7}$$

The current integral is proportional to $\int u(1/u+2)\,du=u+u^2$. With negligible charge at the upper drain, equal currents require

$$u_X+u_X^2=\tfrac12\left(u_S+u_S^2\right).\tag{8}$$

For small $u_S$, try $u_X=u_S/2+\epsilon$. To second order, (8) becomes $u_S/2+\epsilon+u_S^2/4=u_S/2+u_S^2/2$, so $\epsilon=u_S^2/4$. Then $u_X=(u_S/2)(1+u_S/2)$. The logarithm in (7) is $\ln2-u_S/2$ and the other term is $u_S$, both to first order. Therefore

$$V_X-V_S\approx U_T\left(\ln2+\frac{u_S}{2}\right).\tag{9}$$

In the worked case $u_S=1.36\times10^{-3}$, and the correction is 0.018 mV. This accounts for the difference between 17.92 and 17.94 mV.

At $V_G=0.30$ V, with everything else unchanged, $u_S=0.027$ and the Poisson solution gives 18.27 mV, as do (7) and (8). At $V_G=0.40$ V, above the threshold estimate, $u_S=0.32$ and the node has risen to 22.3 mV. The value of 18 mV thus belongs to weak inversion well below threshold. At the threshold estimate itself, where $\psi_s$ reaches $2\phi_F$, the node is already near 19.2 mV.

For $u_S\gg1$, (8) gives $u_X\approx u_S/\sqrt2$, and the leading term of (7) is $2u_S(1-1/\sqrt2)$. The node voltage then grows with the gate overdrive and is no longer set by $U_T$.

### Upper body tied to the node

Suppose instead that the upper transistor has its own body, connected to the middle node, with the lower source and body at zero. Relative to its own body, the upper source is at zero and the gate at $V_G-V_X$. The surface potential is lower by about $V_X/n_s$, so the saturated upper current is $I_Fe^{-V_X/(n_sU_T)}$. With $x=V_X/U_T$, equal currents require

$$e^{-x/n_s}=1-e^{-x}.\tag{10}$$

Since $n_s>1$, raising the node weakens the upper device less than it does with a common body, and the node settles higher. For the worked case the definition $1+C_d/C_{ox}$ gives 1.27, the value used in $u_S$ above. The slope of the computed current with gate voltage corresponds to a slightly larger factor, 1.29, mainly because the electron layer becomes thinner as the surface field rises. Since (10) describes how the current responds to the gate, 1.29 is the better value there. Equation (10) then gives 20.31 mV, and the Poisson solution for this connection gives 20.33 mV. The answer now depends on the slope factor; with a common body it does not.

### Unequal devices

Let the upper device be stronger by a factor $r$, through its width, length or threshold. In saturation, $rI_Fa=I_F(1-a)$, so $a=1/(1+r)$ and

$$V_X-V_S=U_T\ln(1+r).\tag{11}$$

Near $r=1$, the derivative of (11) with respect to $\ln r$ is $U_T\,r/(1+r)=U_T/2$. A threshold lower by $\Delta V_T$ in the upper device gives $\ln r=\Delta V_T/(n_sU_T)$, and hence raises the node by about $\Delta V_T/(2n_s)$.

This matters because the upper device has nearly the whole supply across it, while the lower one has 18 mV. If the drain voltage lowers the threshold by $\sigma$ volts per volt, then $\Delta V_T=\sigma(V_D-2V_X)$ for a grounded source. With an assumed $\sigma=5$ mV/V, the strength ratio is $r=1.155$ and the node rises to 19.9 mV. To keep this shift below 1 mV with the present slope factor, $\Delta V_T$ must stay below $2n_s\times1$ mV $=2.6$ mV to first order, or 2.5 mV from (11) without expansion.

### Comparison with real devices

The oxide thickness and doping are rough typical values for the 180 nm generation, but the 1 μm channel is much longer than the shortest one available there. Uniform doping is also a simplification. The assumption most strained in this example is that the two devices have equal strength despite their different drain voltages. The barrier lowering just assumed moves the node by 1.9 mV, but that coefficient is an input and does not follow from the model. In a uniformly doped channel 1 μm long the drain field dies out within a few hundred nanometres and leaves the barrier at mid-channel practically unchanged. A value such as 5 mV/V belongs to shorter channels or to non-uniform doping along the channel. For the uniform device the drain acts through channel shortening.

A one-sided depletion estimate gives roughly an additional 30 nm of channel shortening in the upper device, which taken alone puts the node at 18.3 mV. A threshold mismatch of about 1.3 mV, from an assumed matching coefficient of 4 mV μm, moves it by about 0.5 mV in either direction.

The other effects are smaller for these numbers:

- Interface traps at an assumed $10^{10}$ cm$^{-2}$eV$^{-1}$ raise the node by 0.03 mV. Their charge follows $\psi_s-V$, so $\psi_s$ is no longer quite independent of $V$.
- An assumed leakage of 1 pA from node to body lowers the node by 0.004 mV. With leakage $I_\ell$, the balance $I_F(1-a)=I_Fa-I_\ell$ gives a shift $-U_T\ln(1+I_\ell/I_F)$. This sets a lower limit to the useful gate voltage: once $I_F$ has fallen to ten times the leakage, the shift is $-2.5$ mV.
- The oxide field is 1.0 MV/cm over the channel and 2.0 MV/cm at the drain overlap, well below the rough breakdown level of 10 MV/cm. A rough estimate of gate tunnelling, which assumes far more electrons than the channel holds, is of order $10^{-20}$ A, negligible beside 3 nA.
- The surface electron density is $2\times10^{-4}$ of the effective density of states of the conduction band, so Boltzmann statistics are adequate. The classical depth profile is less so: the electron layer it gives is only about 0.8 nm thick, and the lowest quantized level lies about 85 meV, more than $3kT$, above the band edge at the surface. A hard-wall estimate of this confinement lowers the charge and $I_F$ at the same gate voltage by roughly a factor of eight and raises the slope factor to about 1.33, which moves the result of (10) to about 20.6 mV. The currents and slope factor quoted above are therefore those of the classical model. The change in $Q_0$ is the same in both devices with a common body, so (5) and (6) are unaffected.

Temperature enters (6) through $U_T$, with a slope of 59.7 μV/K. At 358 K the formula gives 21.4 mV. The Poisson solution, computed with $V_G$ lowered to 0.05 V so that the correction in (9) stays negligible, agrees; the flat-band voltage was held fixed and the intrinsic density changed with temperature.

## Comparison of the estimate and the solution

The scaling argument found the right voltage scale and the right independence of gate voltage, mobility and dimensions. It could not supply the factor $\ln2=0.693$. The two numerical guesses, 13 and 26 mV, lie on either side of the result, and the reason can be seen from the balance condition in saturation,

$$e^{-x}=\tfrac12.$$

The tangent estimate replaces $e^{-x}$ by $1-x$ and gives $x=1/2$. For $x>0$ the exponential lies above its tangent, so it reaches one half later, and 12.9 mV is a lower bound within the weak-inversion model.

Keeping the next term gives $1-x+x^2/2=1/2$, or $(x-1)^2=0$, hence $x=1$. This is the plain scale estimate $U_T$. For $x>0$ the exponential lies below this parabola, so it has already fallen below one half at $x=1$, and 25.9 mV is an upper bound. The solution, 17.9 mV, lies between them. Relative to it, the tangent estimate is 28% low and the scale estimate 44% high. Neither expansion is accurate because the node sits where $x$ is of order one: the lower transistor is neither a linear resistor nor a saturated current source.

The numerical output below lists the values used here.

## Calculated quantities

```
temperature 300 K; thermal voltage UT = 25.852 mV
oxide 4.0 nm; acceptors 5.0e+17 cm^-3; flat band -1.02 V
W = 10.0 um; L = 1.0 um each
mobility 300 cm2/Vs; ni 1.0e+10 cm^-3; gap 1.12 eV
VG = 0.20 V; VD = 1.00 V; source and body at 0 V
oxide capacitance = 0.8633 uF/cm2
body factor = 0.4719 V^0.5
Fermi potential = 0.4583 V; threshold estimate = 0.348 V
surface potential at source = 0.8037 V
its change from source to drain = 0.0693 mV
slope factor: from current 1.2915, from capacitance 1.2675
charge at source = 7.7116e-05 uC/cm2
charge at node = 3.8584e-05 uC/cm2
node/source charge ratio = 0.50034
single saturated device current = 5.989 nA
series pair current = 2.994 nA
node, formula UT ln 2 = 17.919 mV
node, full Poisson solution = 17.937 mV
node minus source, source at 0.10 V = 17.920 mV
VD = 0.10 V: node 17.401 mV, formula 17.385 mV
VG = 0.20 V: q_s = 1.363e-03, node full 17.937 mV, charge model 17.937 mV
VG = 0.30 V: q_s = 2.673e-02, node full 18.269 mV, charge model 18.267 mV
VG = 0.40 V: q_s = 3.175e-01, node full 22.275 mV, charge model 22.251 mV
upper body tied to node: full 20.332 mV, formula 20.313 mV
barrier lowering 5.0 mV/V: node 19.866 mV, strength ratio 1.1547
channel shortening 31.5 nm: node 18.337 mV
threshold mismatch 1.26 mV: node shift 0.494 mV
interface traps 1e+10 /cm2/eV: node shift 0.0258 mV
node leakage 1.0 pA: node shift -0.0043 mV
oxide field over channel = 1.04 MV/cm
oxide field at drain overlap = 2.00 MV/cm
gate tunnelling, rough high estimate = 2.4e-20 A
surface electrons / band density = 2.3e-04
at 358 K, VG = 0.05 V: node full 21.390 mV, formula 21.384 mV
temperature slope of node = 59.73 uV/K
```
